**Weak convection and dopant segregation in planar growth from a closed ampoule**

For a convective flow of amplitude $\varepsilon=U/V$ with no net flux through any cross-section, the radial dopant variation is of order $\varepsilon$ and the cross-section mean changes at order $\varepsilon^2$. Here $U$ is the flow speed, $V$ the growth rate, $D$ the dopant diffusivity, $k$ the segregation coefficient, $R$ the radius, $\delta=D/V$ and $a=R/\delta$; $b$ sets the axial extent of the flow in units of $\delta$. The program asserts that the first- and second-order formulas agree with a spectral solution of the full steady problem, and that the steady interface mean equals $c_\infty/k$ at four flow amplitudes. It also asserts that the dopant stored in the melt matches the deficit of the solid in a finite-volume transient, and it tests the buoyant flow profile, the sign identity and the curved-interface formula. In the shrinking ampoule, doubling the flow multiplies the largest radial contrast by 1.996 and the largest mean shift by 4.020. A control with $k$ varying along the radius shows a mean shift that mostly reverses with the flow, as expected when the unperturbed field is not radially uniform. For the germanium example the steady contrast is 1.1 % with the assumed axial form of the flow, on which it depends as well as on $U$, and an interface sag of 53 µm would produce the same contrast without any flow.

## Numerical verification

```python
"""Weak convection in diffusion-controlled planar growth from a closed ampoule.

Result under test: for a flow of amplitude eps = U/V with no net flow through
any cross-section, the radial dopant variation is of order eps, while the
cross-section mean changes only at order eps^2. In the steady state of a long
melt the mean at the interface stays exactly c_inf/k.

Symbols: V growth rate, D dopant diffusivity, k segregation coefficient,
R radius, delta = D/V, a = R/delta, z distance from interface over delta,
rho radius over R, time unit delta/V, concentration unit c_inf.
Flow along z (over V): eps*w(z)*f(rho), f = 1 - 4 rho^2 + 3 rho^4,
w = (e^2/4)(z/b)^2 exp(-z/b), which has the peak value 1 at z = 2b.
"""
import numpy as np
import sympy as sp
from scipy import constants, sparse
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.special import j0, j1, jn_zeros
from scipy.sparse.linalg import splu

ZEROS = jn_zeros(1, 30)


def profile(rho):
    return 1 - 4 * rho**2 + 3 * rho**4


def envelope(z, b):
    return np.e**2 / 4 * (z / b)**2 * np.exp(-z / b)


def decay(lam, a):
    return (-1 + np.sqrt(1 + 4 * (lam / a)**2)) / 2


def flow_coefficients(lam):
    return 8 * (1 - 24 / lam**2) / (lam**2 * j0(lam))


def interface_modes(lam, k, a, b):
    """First-order radial modes at the interface, from the adjoint formula."""
    s = decay(lam, a)
    laplace = np.e**2 / 2 * b / (1 + (1 + s) * b)**3
    return flow_coefficients(lam) * (1 - k) / (k * (s + k)) * laplace


def first_order_modes(z, k, a, b, count):
    """First-order radial modes and slopes: particular plus free solution."""
    lam = ZEROS[:count, None]
    s, mu = decay(lam, a), 1 + 1 / b
    source = -(1 - k) / k * flow_coefficients(lam) * np.e**2 / (4 * b**2)
    m = mu**2 - mu - (lam / a)**2
    p2 = source / m
    p1 = -(1 - 2 * mu) * 2 * p2 / m
    p0 = -(2 * p2 + (1 - 2 * mu) * p1) / m
    free = (p1 - (mu - 1 + k) * p0) / (s + k)
    poly = p0 + p1 * z + p2 * z**2
    e1, e2 = np.exp(-mu * z), free * np.exp(-(1 + s) * z)
    return poly * e1 + e2, (p1 + 2 * p2 * z - mu * poly) * e1 - (1 + s) * e2


def convective_flux(z, modes, b):
    lam = ZEROS[:len(modes)]
    weights = flow_coefficients(lam) * j0(lam)**2
    return envelope(z, b) * (weights @ modes)


def steady_full(eps, k, a, b, nr=8, nz=60, depth=20.0):
    """Full steady problem: Bessel modes in radius, Chebyshev points in z."""
    lam = np.r_[0.0, ZEROS[:nr - 1]]
    x, wt = np.polynomial.legendre.leggauss(80)
    rho = (x + 1) / 2
    wt = wt * rho                       # cross-section average weights
    basis = j0(np.outer(lam, rho))
    slope = lam[:, None] * j1(np.outer(lam, rho))
    norm = (j0(lam)**2)[:, None]
    axial_mix = (basis * profile(rho) * wt) @ basis.T / norm
    radial_mix = (basis * rho * (1 - rho**2)**2 / 2 * wt) @ slope.T / norm
    n = np.arange(nz + 1)
    t = np.cos(np.pi * n / nz)
    c = np.where((n == 0) | (n == nz), 2.0, 1.0) * (-1.0)**n
    d = np.outer(c, 1 / c) / (t[:, None] - t[None, :] + np.eye(nz + 1))
    d -= np.diag(d.sum(axis=1))
    d *= -2 / depth
    z = depth * (1 - t) / 2
    w = envelope(z, b)
    dw = np.e**2 / (4 * b**2) * (2 * z - z**2 / b) * np.exp(-z / b)
    one = np.eye(nz + 1)
    op = np.kron(np.eye(nr), d @ d + d) - np.kron(np.diag((lam / a)**2), one)
    op -= eps * (np.kron(axial_mix, w[:, None] * d)
                 + np.kron(radial_mix, np.diag(dw)))
    rhs = np.zeros(nr * (nz + 1))
    for m in range(nr):
        first, last = m * (nz + 1), (m + 1) * (nz + 1) - 1
        op[first] = 0
        op[first, first:last + 1] = d[0] + (1 - k) * one[0]
        op[last] = 0
        op[last, last] = 1
    rhs[nz] = 1.0                       # mean far from the interface
    return z, np.linalg.solve(op, rhs).reshape(nr, nz + 1), lam


def face_operators(edges):
    n = len(edges) - 1
    centres = (edges[1:] + edges[:-1]) / 2
    gap = np.diff(centres)
    t = (edges[1:-1] - centres[:-1]) / gap
    average = sparse.diags([1 - t, t], [0, 1], shape=(n - 1, n))
    gradient = sparse.diags([-1 / gap, 1 / gap], [0, 1], shape=(n - 1, n))
    ones = np.ones(n - 1)
    gain = sparse.diags([-ones, ones], [0, -1], shape=(n, n - 1))
    return average, gradient, gain


def grow(eps, k_ring, a, b, length, steps, dt, shrinking, nz):
    """Finite-volume growth history; returns solid composition per ring."""
    nr = len(k_ring)
    rho = np.linspace(0, 1, nr + 1)
    ring = np.diff(rho**2) / 2
    stream = rho**2 * (1 - rho**2)**2 / 2
    av_r, grad_r, gain_r = face_operators(rho)
    diffuse_r = -(gain_r @ sparse.diags(rho[1:-1]) @ grad_r) / a**2
    carry_r = gain_r @ sparse.diags(stream[1:-1]) @ av_r
    xi = np.expm1(3 * np.linspace(0, 1, nz + 1)) / np.expm1(3)
    corner = sparse.csr_matrix(([1.0], ([0], [0])), shape=(nz, nz))

    def assemble(size):
        zf = xi * size
        av, grad, gain = face_operators(zf)
        w = envelope(zf, b)
        if shrinking:
            w = w * (1 - xi)**2
        w[-1] = 0.0
        speed = 1 - xi[1:-1] if shrinking else np.ones(nz - 1)
        axial = gain @ (-(sparse.diags(speed) @ av) - grad)
        wall = 1 / (1 - (1 - k_ring) * zf[1] / 2)
        carry = gain @ sparse.diags(w[1:-1]) @ av
        op = (sparse.kron(sparse.diags(ring), axial)
              - sparse.kron(sparse.diags(ring * k_ring * wall), corner)
              + sparse.kron(diffuse_r, sparse.diags(np.diff(zf)))
              + eps * sparse.kron(sparse.diags(np.diff(stream)), carry)
              - eps * sparse.kron(carry_r, sparse.diags(np.diff(w))))
        volume = np.kron(ring, np.diff(zf))
        return splu((sparse.diags(volume) - dt * op).tocsc()), volume, wall

    c = np.ones(nr * nz)
    supply = np.zeros((nr, nz))
    if not shrinking:
        supply[:, -1] = ring * dt       # fresh melt enters at the far end
    solver, volume, wall = assemble(length)
    solid = np.empty((steps, nr))
    for n in range(steps):
        content = volume * c + supply.ravel()
        if shrinking:
            solver, volume, wall = assemble(length - (n + 1) * dt)
        c = solver.solve(content)
        solid[n] = k_ring * wall * c.reshape(nr, nz)[:, 0]
    return solid, solid @ ring / ring.sum()


# ---- rough typical values: Ga-doped Ge, vertical Bridgman, weak gravity ----
k, D, V, R = 0.09, 2e-4, 5e-4, 1.0          # -, cm2/s, cm/s, cm
nu, beta, alpha = 1.3e-3, 1e-4, 0.2         # cm2/s, 1/K, cm2/s
dT, grad_T, melt_length = 2.0, 30.0, 10.0   # K, K/cm, cm
g_ratio, nominal = 2e-5, 1e17               # of standard gravity, cm^-3
liquid_density, molar_mass, expansion = 5.5, 72.6, 0.05
g = g_ratio * constants.g * 100             # cm/s2
delta = D / V
a, b = R / delta, R / (2 * delta)           # flow peaks one radius from interface
U = g * beta * dT * R**2 / (48 * nu)
eps = U / V

# ---- buoyant profile, from the creeping-flow equation with unknown constants
r, K, G0, C0, phi = sp.symbols('r K G0 C0 phi', positive=True)
inner = sp.integrate(sp.expand(r * (G0 - K * (1 - r**2))), r)
u = sp.integrate(sp.expand(inner / r), r) + C0
sol = sp.solve([u.subs(r, 1), sp.integrate(sp.expand(r * u), (r, 0, 1))],
               [G0, C0], dict=True)[0]
assert sp.simplify(u.subs(sol) - K * profile(r) / 48) == 0
tilt = (r**3 - r) * sp.cos(phi) / 8
lap = sp.diff(r * sp.diff(tilt, r), r) / r + sp.diff(tilt, phi, 2) / r**2
assert sp.simplify(lap - r * sp.cos(phi)) == 0

# ---- flow coefficients against quadrature
for lam in ZEROS[:5]:
    num = quad(lambda x: 2 * x * profile(x) * j0(lam * x), 0, 1)[0]
    assert abs(num / j0(lam)**2 - flow_coefficients(lam)) < 1e-9

# ---- adjoint formula against the directly solved modes; sign identity
zg = np.linspace(0, 20, 8001)
for kk in (k, 2.0):
    A, dA = first_order_modes(zg, kk, a, b, 12)
    lam = ZEROS[:12]
    assert np.allclose(A[:, 0], interface_modes(lam, kk, a, b), rtol=1e-7)
    norm = j0(lam)**2
    dens = norm @ ((dA + A)**2 + (lam[:, None] / a)**2 * A**2)
    form = trapezoid(np.exp(zg) * dens, zg) + kk * norm @ A[:, 0]**2
    total = trapezoid(convective_flux(zg, A, b), zg)
    assert abs((1 - kk) / kk * total / form - 1) < 1e-3
    assert total * (1 - kk) > 0

A, dA = first_order_modes(zg, k, a, b, 12)
F = convective_flux(zg, A, b)
stored = trapezoid(F, zg)
c2 = np.exp(-zg) * cumulative_trapezoid(F * np.exp(zg), zg, initial=0)

# ---- orders of the steady field against the full spectral solution
h = 0.05
zs, plus, lams = steady_full(h, k, a, b)
minus, rest = steady_full(-h, k, a, b)[1], steady_full(0.0, k, a, b)[1]
odd, even = (plus - minus) / (2 * h), (plus + minus - 2 * rest) / (2 * h**2)
ref = interface_modes(ZEROS[:7], k, a, b)
assert np.max(abs(odd[1:, 0] - ref)) < 2e-3 * np.max(abs(ref))
assert np.max(abs(odd[0])) < 5e-3 * np.max(abs(ref))
c2_ref = np.interp(zs, zg, c2)
assert np.max(abs(even[0] - c2_ref)) < 1e-2 * np.max(abs(c2_ref))


def full_contrast(amplitude):
    modes, lam = steady_full(amplitude, k, a, b)[1:]
    assert abs(k * modes[0, 0] - 1) < 1e-6   # exact interface mean
    return modes[:, 0] @ (1 - j0(lam)) / modes[0, 0]


slope = k * interface_modes(ZEROS, k, a, b) @ (1 - j0(ZEROS))
multiples = (1, 4, 16)
full = [full_contrast(m * eps) for m in multiples]
assert abs(full_contrast(0.02) / (0.02 * slope) - 1) < 0.02

# ---- dopant missing from the solid grown in the initial transient
uniform = np.full(16, k)
runs = [grow(e, uniform, a, b, 20.0, 800, 0.2, False, 60)[1]
        for e in (0.0, eps, -eps)]
missing = -0.2 * np.sum((runs[1] + runs[2]) / 2 - runs[0]) / eps**2
assert abs(missing / stored - 1) < 0.04

# ---- closed ampoule with shrinking melt, and control with k(rho)
L0, steps = melt_length / delta, 100
dt = 0.8 * L0 / steps
flat = np.full(12, k)
mid = (np.arange(12) + 0.5) / 12
uneven = k * (1 + 0.5 * (1 - 2 * mid**2))


def ampoule(e, k_ring):
    return grow(e, k_ring, a, b, L0, steps, dt, True, 48)


base, up, down, double = [ampoule(e, flat) for e in (0.0, eps, -eps, 2 * eps)]


def contrast(run):
    s, mean = run
    return ((9 * s[:, 0] - s[:, 1]) - (9 * s[:, -1] - s[:, -2])) / 8 / mean


def odd_share(m0, m1, m2):
    return np.max(abs(m1 - m2)) / np.max(abs(m1 + m2 - 2 * m0))


radial_ratio = np.max(abs(contrast(double))) / np.max(abs(contrast(up)))
mean_ratio = (np.max(abs(double[1] - base[1]))
              / np.max(abs(up[1] - base[1])))
share_flat = odd_share(base[1], up[1], down[1])
share_uneven = odd_share(*[ampoule(e, uneven)[1] for e in (0.0, eps, -eps)])
assert abs(radial_ratio - 2) < 0.1
assert abs(mean_ratio - 4) < 0.4
assert share_flat < 0.2 and share_uneven > 2

# ---- curved interface: boundary condition imposed on the true curve
lam = np.r_[0.0, ZEROS[:6]]
s_all, s1 = decay(lam, a), decay(ZEROS[0], a)
rr, height = np.linspace(0, 1, 60), 1e-3
curve = height * j0(ZEROS[0] * rr)
curve_slope = -height * ZEROS[0] * j1(ZEROS[0] * rr)
J, J1 = j0(np.outer(rr, lam)), j1(np.outer(rr, lam))
E = np.exp(-np.outer(curve, 1 + s_all))
rows = E * ((1 - k - 1 - s_all) * J
            + curve_slope[:, None] * lam * J1 / a**2)
coef = np.linalg.lstsq(rows, -(1 - k) * np.ones(60), rcond=None)[0]
c_line = 1 + (J * E) @ coef
sag_gain = (1 - k) * s1 / (s1 + k)
measured = k * (c_line[0] - c_line[-1]) / (curve[0] - curve[-1])
assert abs(measured / -sag_gain - 1) < 0.01

# ---- sizes of neglected effects
first = eps * slope
sag_equal = first * delta / sag_gain
sag_thermal = dT / grad_T
x = np.linspace(0, 1, 2001)
tilt_speed = g * beta * grad_T * R**3 / (8 * nu) * np.max(x - x**3)
atoms = liquid_density * constants.N_A / molar_mass
solutal = nominal / k / atoms * first / (beta * dT)
local = 1 + (1 - k) / k * np.exp(-zg)
top = np.argmax(c2)

print("Inputs (rough typical values, Ga in Ge):")
print(f"k = {k}, D = {D:.1e} cm2/s, V = {V*1e4:.1f} um/s, R = {R} cm")
print(f"viscosity = {nu:.1e} cm2/s, expansivity = {beta:.0e} 1/K")
print(f"axis hotter than wall by {dT} K, axial gradient {grad_T} K/cm")
print(f"acceleration = {g_ratio:.0e} of standard gravity = {g:.4f} cm/s2")
print(f"melt length = {melt_length} cm, nominal doping = {nominal:.1e} cm^-3")
print("Scales:")
print(f"delta = {delta:.3f} cm, a = {a:.3f}, b = {b:.3f}")
print(f"flow speed U = {U*1e4:.3f} um/s, eps = U/V = {eps:.4f}")
print("First order, modes n = 1, 2, 3:")
for n in range(3):
    ln = ZEROS[n]
    print(f"lambda = {ln:.4f}, f_n = {flow_coefficients(ln):.4f}, "
          f"s_n = {decay(ln, a):.4f}, k*A_n(0) = {k*ref[n]:.5f}")
print(f"contrast per unit eps = {slope:.5f}")
print(f"axis-to-edge contrast, first order = {100*first:.3f} %")
print(f"same in doping = {first*nominal:.3e} cm^-3")
print("Full steady solution against first-order law:")
for m, value in zip(multiples, full):
    print(f"eps = {m*eps:.3f}: full {100*value:.3f} %, "
          f"first order {100*m*first:.3f} %")
print("Second order:")
print(f"integral of F over z/delta = {stored:.5f} (unit c_inf)")
print(f"same from transient solid deficit = {missing:.5f} (unit c_inf)")
print(f"largest melt-mean shift = {eps**2*c2[top]:.3e} c_inf "
      f"at {zg[top]*delta:.2f} cm")
print(f"same over local mean there = {1e6*eps**2*c2[top]/local[top]:.1f} ppm")
print(f"missing dopant as crystal length = {eps**2*stored*delta*1e4:.3f} um")
print("Closed ampoule: fraction frozen, mean solid/nominal, contrast, shift/no-flow mean")
for n in (25, 50, 75, 100):
    i = n - 1
    shift = 1e6 * (up[1][i] / base[1][i] - 1)
    print(f"{n*dt/L0:.1f}: {base[1][i]:.4f}, {100*contrast(up)[i]:.3f} %, "
          f"{shift:.2f} ppm")
print(f"doubling the flow: contrast x {radial_ratio:.3f}, "
      f"mean shift x {mean_ratio:.3f}")
print(f"odd/even part of mean shift/nominal: uniform k {share_flat:.4f}, "
      f"k varying with radius {share_uneven:.2f}")
print("Neglected effects:")
print(f"sag giving the same contrast = {sag_equal*1e4:.1f} um")
print(f"sag if {dT} K reached the interface = {sag_thermal*1e4:.0f} um, "
      f"contrast about {100*sag_gain*sag_thermal/delta:.1f} %")
print(f"flow for fully transverse acceleration = {tilt_speed*1e4:.1f} um/s")
print(f"tilt giving speed U = {np.degrees(np.arcsin(U/tilt_speed)):.2f} deg")
print(f"flow from volume change on freezing (rough {100*expansion:.0f} %) = "
      f"{expansion*V*1e4:.2f} um/s")
print(f"Reynolds number = {U*R/nu:.3f}, thermal Peclet = {U*R/alpha:.1e}")
print(f"solutal/thermal radial buoyancy = {solutal:.1e} "
      "(unit density coefficient)")
print(f"creeping-law eps at standard gravity = {eps/g_ratio:.0f} (not valid)")
print("all tests passed")
```

It prints:

```
Inputs (rough typical values, Ga in Ge):
k = 0.09, D = 2.0e-04 cm2/s, V = 5.0 um/s, R = 1.0 cm
viscosity = 1.3e-03 cm2/s, expansivity = 1e-04 1/K
axis hotter than wall by 2.0 K, axial gradient 30.0 K/cm
acceleration = 2e-05 of standard gravity = 0.0196 cm/s2
melt length = 10.0 cm, nominal doping = 1.0e+17 cm^-3
Scales:
delta = 0.400 cm, a = 2.500, b = 1.250
flow speed U = 0.629 um/s, eps = U/V = 0.1257
First order, modes n = 1, 2, 3:
lambda = 3.8317, f_n = 0.8586, s_n = 1.1122, k*A_n(0) = 0.06222
lambda = 7.0156, f_n = 0.2775, s_n = 2.3504, k*A_n(0) = 0.00342
lambda = 10.1735, f_n = -0.2378, s_n = 3.6000, k*A_n(0) = -0.00088
contrast per unit eps = 0.08869
axis-to-edge contrast, first order = 1.115 %
same in doping = 1.115e+15 cm^-3
Full steady solution against first-order law:
eps = 0.126: full 1.112 %, first order 1.115 %
eps = 0.503: full 4.396 %, first order 4.460 %
eps = 2.012: full 16.303 %, first order 17.840 %
Second order:
integral of F over z/delta = 0.12375 (unit c_inf)
same from transient solid deficit = 0.12361 (unit c_inf)
largest melt-mean shift = 6.486e-04 c_inf at 0.94 cm
same over local mean there = 330.6 ppm
missing dopant as crystal length = 7.825 um
Closed ampoule: fraction frozen, mean solid/nominal, contrast, shift/no-flow mean
0.2: 0.4502, 0.820 %, -48.48 ppm
0.4: 0.6360, 0.894 %, -51.18 ppm
0.6: 0.7574, 0.873 %, -33.55 ppm
0.8: 0.8365, 0.738 %, -2.85 ppm
doubling the flow: contrast x 1.996, mean shift x 4.020
odd/even part of mean shift/nominal: uniform k 0.0053, k varying with radius 8.11
Neglected effects:
sag giving the same contrast = 53.0 um
sag if 2.0 K reached the interface = 667 um, contrast about 14.0 %
flow for fully transverse acceleration = 21.8 um/s
tilt giving speed U = 1.65 deg
flow from volume change on freezing (rough 5 %) = 0.25 um/s
Reynolds number = 0.048, thermal Peclet = 3.1e-04
solutal/thermal radial buoyancy = 1.4e-03 (unit density coefficient)
creeping-law eps at standard gravity = 6286 (not valid)
all tests passed
```
